\section{What goes wrong with a poor tangent}

A nudged elastic band calculation looks for the reaction path between two known minima by relaxing a chain of images. Suppose the chain is made denser to resolve the barrier better. With one definition of the tangent, the band may then fold into sharp kinks and fail to settle, although a coarser band gave no trouble. In the example below, a band of 96 intervals, started on the path with a small ripple, folds back on itself during relaxation. With another tangent and the same step it stays smooth.

The analysis below treats two settings of the method: the tangent and the climbing image. For small displacements under steepest descent, on a flank with positive transverse curvature, the central tangent leaves short bending waves damped, but only weakly, and a relaxation step that is too long amplifies them. With inertial motion they can grow even for short steps.

\section{The two force projections}

Let $V(\mathbf R)$ be the potential energy, $\mathbf g=\nabla V$ its gradient and $H$ its Hessian. The images are $\mathbf R_0,\dots,\mathbf R_N$, with both ends fixed at minima. Write
\[
\mathbf d_j^+=\mathbf R_{j+1}-\mathbf R_j,\qquad
\mathbf d_j^-=\mathbf R_j-\mathbf R_{j-1}.
\]
Along a minimum-energy path with arc length $s$ and unit tangent $\mathbf t$, the gradient has no transverse part:
\begin{equation}
\mathbf g-(\mathbf g\cdot\mathbf t)\mathbf t=0 .
\label{eq:mep}
\end{equation}
I use two dimensions first, with unit normal $\mathbf n$ and path curvature $\kappa$, so that $d\mathbf t/ds=\kappa\mathbf n$ and $d\mathbf n/ds=-\kappa\mathbf t$. Differentiating $\mathbf g=(\mathbf g\cdot\mathbf t)\mathbf t$ along the path gives
\[
H\mathbf t=\frac{d(\mathbf g\cdot\mathbf t)}{ds}\,\mathbf t
+(\mathbf g\cdot\mathbf t)\kappa\mathbf n,
\qquad
\kappa=\frac{\mathbf n\cdot H\mathbf t}{\mathbf g\cdot\mathbf t},
\]
where the second relation is the normal component of the first and needs $\mathbf g\ne0$.

Ordinary springs of constant $k$ would add the force $k(\mathbf d_j^+-\mathbf d_j^-)$. For spacing $h$, a Taylor expansion gives
\[
k(\mathbf R_{j+1}-2\mathbf R_j+\mathbf R_{j-1})
\simeq kh^2\frac{d\mathbf t}{ds}=k\kappa h^2\mathbf n .
\]
This pulls the band towards the inside of a bend. Against a transverse curvature $C=\mathbf n\cdot H\mathbf n>0$, and for a slowly varying displacement, the shift is about $k\kappa h^2/C$. The band cuts the corner.

The true force causes a second fault. Let $F=-\mathbf g\cdot\mathbf t$ be its signed component along the path. If it is kept, balance along the path requires
\[
F+k(|\mathbf d_j^+|-|\mathbf d_j^-|)=0 .
\]
Segments therefore shorten by $|F|/k$ from one to the next in the downhill direction, and images crowd towards the minima.

Each fault comes from one component. Removing both, and setting the spring force along the tangent by the difference of the segment lengths, gives the nudged force
\begin{equation}
\mathbf F_j=-\mathbf g_j+(\mathbf g_j\cdot\boldsymbol\tau_j)\boldsymbol\tau_j
+k\left(|\mathbf d_j^+|-|\mathbf d_j^-|\right)\boldsymbol\tau_j ,
\label{eq:neb}
\end{equation}
where $\boldsymbol\tau_j$ is the unit tangent estimated from the images. The first two terms are perpendicular to $\boldsymbol\tau_j$ and the last is parallel to it, so $\mathbf F_j=0$ makes each part vanish. The spacing is then equal, and the transverse true force is zero. As $h\to0$ the latter becomes Eq.~\eqref{eq:mep}. At finite $h$ the result depends on the tangent.

\section{How a tangent error feeds back}

Displace a band from the path by a small $y(s)\mathbf n$. Its derivative with respect to $s$ is $(1-\kappa y)\mathbf t+y'\mathbf n$, so to first order the tangent turns by $\theta=y'$. The new tangent and normal are
\[
\boldsymbol\tau=\mathbf t+\theta\mathbf n,\qquad
\boldsymbol\nu=\mathbf n-\theta\mathbf t .
\]
The true force at the displaced point is $F\mathbf t-yH\mathbf n$. Its component along $\boldsymbol\nu$, without products of $y$ and $\theta$, is $-Cy-F\theta$. With unit mobility, steepest descent therefore gives
\begin{equation}
\frac{dy}{dt}=-Cy-F\theta .
\label{eq:linear}
\end{equation}
The parallel spring contributes at second order when $\boldsymbol\tau$ follows the path. With a one-sided tangent on a bend a small coupling remains, which is neglected here.

The term $-F\theta$ is the source of the trouble. When the tangent tilts, part of the large force along the path is mistaken for a transverse force. Since $\theta=y'$, Eq.~\eqref{eq:linear} is an advection equation: disturbances travel downhill while $C$ damps them. The tangent setting decides how $y'$ is discretized.

\section{The central tangent}

The central choice takes $\boldsymbol\tau_j$ along $\mathbf R_{j+1}-\mathbf R_{j-1}$, so $\theta_j=(y_{j+1}-y_{j-1})/(2h)$. On a uniform stretch, insert $y_j=a\,e^{\mathrm i qj+\lambda t}$. Because $e^{\mathrm iq}-e^{-\mathrm iq}=2\mathrm i\sin q$,
\begin{equation}
\lambda=-C-\mathrm i\frac Fh\sin q .
\label{eq:central}
\end{equation}
Every wave is damped at the rate $C$, however short it is, while at fixed $q$ with $\sin q\ne0$ its oscillation frequency grows as $1/h$.

Variation of $F$ and $C$ does not remove this damping on a flank where $F$ keeps one sign. The linear matrix has diagonal $-C_j$, upper entries $-F_j/(2h)$ and lower entries $F_{j+1}/(2h)$. Set $y_j=\sqrt{|F_j|}\,z_j$. The two entries linking $j$ and $j+1$ become
\[
\mp\,\mathrm{sgn}(F)\frac{\sqrt{|F_jF_{j+1}|}}{2h},
\]
which form a real antisymmetric matrix $A$. For a normalized eigenvector $v$, $v^\dagger Av$ is imaginary, so
\[
\operatorname{Re}\lambda=-\sum_jC_j|v_j|^2 .
\]
This lies between $-C_{\max}$ and $-C_{\min}$. In continuous time the linear flank is stable if all $C_j>0$.

A program takes finite steps. One explicit step $\Delta$ multiplies a wave by $1+\lambda\Delta$, and stability requires
\[
|1+\lambda\Delta|^2
=1-2C\Delta+\Delta^2\left(C^2+\frac{F^2}{h^2}\sin^2q\right)<1 .
\]
Subtracting 1 and dividing by $\Delta>0$ gives the condition for each $q$. The strictest case is $\sin^2q=1$:
\begin{equation}
\Delta<\frac{2C}{C^2+F^2/h^2}
=\frac{2}{C}\,\frac{1}{1+P^2},\qquad P=\frac{|F|}{hC}.
\label{eq:limit}
\end{equation}
For $P\ll1$ this is the ordinary limit $2/C$ set by transverse stiffness. For $P\gg1$ it is about $2Ch^2/F^2$, and halving the spacing divides it by four at fixed $F$ and $C$. For $P>1$, dense images, a steep path and a soft transverse direction all tighten the limit and so favour kinks.

The most dangerous wave has $q=\pi/2$, a period of four images. A sawtooth that alternates at every image has $q=\pi$ and $\sin q=0$: its two neighbours move together, so the central tangent does not see it.

Inertia changes the threshold but not the mechanism. For damped motion $\ddot y+\gamma\dot y=\lambda y$ in continuous time, write $\lambda=-C-\mathrm i\omega$ and $y\propto e^{\sigma t}$. At marginal stability $\sigma=\mathrm i\eta$, so
\[
-\eta^2+\mathrm i\gamma\eta=-C-\mathrm i\omega
\quad\Rightarrow\quad \eta^2=C,\quad \omega^2=\gamma^2C .
\]
At $\omega=0$ the motion is stable, and a root can reach the imaginary axis only at $|\omega|=\gamma\sqrt C$. On a uniform stretch the central band thus becomes unstable when $|F|/h>\gamma\sqrt C$, even with very short time steps.

\section{The upwind tangent}

The upwind choice uses the segment to the higher-energy neighbour. If $F>0$, downhill is towards larger $j$, the higher neighbour is $j-1$, and $\theta_j=(y_j-y_{j-1})/h$. If $F<0$, it is $j+1$, and $\theta_j=(y_{j+1}-y_j)/h$. Both cases turn Eq.~\eqref{eq:linear} into
\begin{equation}
\frac{dy_j}{dt}=-\left(C+\frac{|F|}{h}\right)y_j
+\frac{|F|}{h}\,y_{\rm up},
\label{eq:upwind}
\end{equation}
where $y_{\rm up}$ belongs to the higher neighbour. For a wave on a uniform stretch, the real part is
\[
\operatorname{Re}\lambda=-C-\frac{|F|}{h}(1-\cos q).
\]
Short waves now receive damping that grows with the very ratio $|F|/h$ that threatened the central band. Information passes downhill from image to image, as it does in the advection equation.

If $\Delta\le1/(C+|F|/h)$ at every image, both coefficients in the explicit update are non-negative and
\[
|y_j^{\rm new}|\le
\left[1-\Delta\left(C+\frac{|F|}{h}\right)+\Delta\frac{|F|}{h}\right]
\max_i|y_i|=(1-\Delta C)\max_i|y_i| .
\]
This is a sufficient condition for decay of normal displacements, not the largest stable step. It omits the coupling to the springs and any change of $F$ and $h$ as the band moves. The upwind runs with 48 and 96 intervals below use half of the bound as a margin; the climbing run with 16 intervals uses about two thirds of its own bound.

At an image higher or lower than both neighbours, a sudden change of segment would make the force jump. Let $\delta_{\max}$ and $\delta_{\min}$ be the larger and smaller of $|V_{j+1}-V_j|$ and $|V_j-V_{j-1}|$. There one uses, before normalization,
\[
\boldsymbol\tau_j\propto
\begin{cases}
\delta_{\max}\mathbf d_j^++\delta_{\min}\mathbf d_j^-,&V_{j+1}>V_{j-1},\\
\delta_{\min}\mathbf d_j^++\delta_{\max}\mathbf d_j^-,&V_{j+1}<V_{j-1}.
\end{cases}
\]
When the image ceases to be an extremum, it passes through equality with one neighbour. Then $\delta_{\min}=0$ and the segment to the higher neighbour remains, as on the flank. When the outer energies are equal, so are the weights, and the two lines agree.

The extra damping has a price. On a curved path
\[
\mathbf d_j^\pm\simeq h\mathbf t\pm\tfrac12\kappa h^2\mathbf n,
\]
so a one-sided tangent is wrong by an angle $\pm\kappa h/2$. The upwind rule takes the plus sign for $F<0$ and the minus sign for $F>0$, so $-F\theta$ contributes $|F|\kappa h/2$ in both cases. The stationary displacement obeys
\[
Cy+Fy'=\tfrac12|F|\kappa h ,
\]
and is proportional to $h$ at leading order. For the central tangent the terms in $h^2$ cancel:
\[
\mathbf R_{j+1}-\mathbf R_{j-1}\simeq2h\mathbf t+\frac{h^3}{3}\frac{d^2\mathbf t}{ds^2}.
\]
The normal part of $d^2\mathbf t/ds^2$ is $\kappa'$, so the angular error is $\kappa'h^2/6$. The central tangent is more accurate if its band can be relaxed; the upwind tangent is easier to relax.

\section{The climbing image}

An ordinary band seldom has an image on the saddle. If the nearest image lies a distance $\delta$ along the unstable direction, whose curvature is $-\mu$, its energy is too low by about $\mu\delta^2/2$. The climbing image removes this error. It feels no spring, and its true force is reversed along the tangent:
\begin{equation}
\mathbf F_{\rm c}=-\mathbf g+2(\mathbf g\cdot\boldsymbol\tau)\boldsymbol\tau
=-Q\mathbf g,\qquad Q=1-2\boldsymbol\tau\boldsymbol\tau^{\mathsf T}.
\label{eq:climb}
\end{equation}
Since $\boldsymbol\tau^{\mathsf T}\boldsymbol\tau=1$, $Q^2=1$ and $Q$ is invertible. Zero force therefore means $\mathbf g=0$, whatever the tangent. A tangent error does not shift the saddle, but it can prevent convergence.

In two dimensions take the saddle's eigenvectors as axes, $H=\mathrm{diag}(-\mu,C)$, and $\boldsymbol\tau=(\cos\phi,\sin\phi)$. Changes of $\boldsymbol\tau$ multiply $\mathbf g=0$ and drop out of the linear response, which is
\[
-QH=\begin{pmatrix}
-\mu\cos2\phi&C\sin2\phi\\
-\mu\sin2\phi&-C\cos2\phi
\end{pmatrix}.
\]
Its determinant is $\mu C(\cos^22\phi+\sin^22\phi)=\mu C>0$ and its trace is $-(\mu+C)\cos2\phi$. Both rates have negative real parts exactly when the trace is negative, that is, when the tangent is within $45^\circ$ of the unstable mode. In more dimensions, with one negative eigenvalue and no zero modes, the condition remains sufficient but is no longer necessary.

\section{An example on the Mueller-Brown surface}

This model surface is a sum of four terms,
\[
V=\sum_{m=1}^4A_m e^{a_m(x-x_m)^2+b_m(x-x_m)(y-y_m)+c_m(y-y_m)^2},
\]
where $y$ is here a coordinate. The accompanying program lists the parameters. It tests the two linear laws, the curvature relation, the growth or decay of disturbances, the fall of the upwind path error and the climbing response. The inertial threshold, the corner-cutting shift and the order of the central tangent error are derived but not tested. All values are in the model's dimensionless units.

The path leads from the deepest minimum, $V=-146.70$, over a saddle at $V=-40.66$ to an intermediate minimum at $V=-80.77$. Its length is 1.836, so 96 intervals give $h=0.0191$. At the steepest image $|F|=173.9$ and $C=459.8$. Hence $|F|/h=9092$ and $P=9092/459.8=19.8$. Equation~\eqref{eq:limit} estimates
\[
\Delta<\frac{2(459.8)}{459.8^2+9092^2}=1.11\times10^{-5}.
\]
The linear matrix of the whole band, for normal displacements and without springs, gives $1.44\times10^{-5}$. The estimate treats one place as an infinite uniform chain, while the real modes extend over places with different $F$ and $C$.

\begin{center}
\begin{tabular}{ccc}
\hline
Intervals & Central limit & Upwind bound\\
\hline
24 & $4.50\times10^{-4}$ & $2.08\times10^{-4}$\\
48 & $7.39\times10^{-5}$ & $1.60\times10^{-4}$\\
96 & $1.44\times10^{-5}$ & $1.05\times10^{-4}$\\
\hline
\end{tabular}
\end{center}

At 24 intervals a step at the upwind bound is also within the central limit. At 48 it is not. From 48 to 96 intervals the central limit falls by a factor of 5.1, somewhat more than the uniform-chain factor of 4. The damping of the critical mode falls slightly between these two bands, while the effective path force it feels rises, which has the larger effect.

For 96 intervals the common step was $5.23\times10^{-5}$, half the upwind bound and 3.6 times the central limit. Two copies of the band differed by a displacement of $10^{-7}$ with a period of four images. After a relaxation time of 0.0105, this difference had grown by $6.0\times10^5$ with the central tangent, to 0.06 or about three spacings, so it had already left the linear range. With the upwind tangent it had shrunk to 0.0077 of its initial size. The central tangent at half its own limit reduced it to 0.15. Changing either the tangent or the step removes the growth.

Longer runs show the shape. Define the kink angle as half the largest jump between successive turning angles. The runs lasted a time 0.05 and started from the path with a four-image ripple of amplitude $10^{-4}$, where the angle was $0.98^\circ$. The central band at the common step reached $179.5^\circ$, a complete fold, but ended at $7.8^\circ$. The fold was thus not permanent, but the band does not settle: if the run is continued to time 0.25, the angle keeps varying between roughly $5^\circ$ and $10^\circ$. The spacing in the steep region widens, which weakens the instability without restoring a smooth band. In the samples taken during the other runs, the angle did not exceed $0.64^\circ$ for upwind and $0.87^\circ$ for central at the small step.

The price is visible too. The largest distance of an upwind image from the path fell from 0.0100 to 0.0051 when 48 intervals became 96, close to the predicted halving. The central band at the small step was within 0.0003.

A separate upwind band of 16 intervals started from a straight line. Its highest ordinary image was 0.044 below the saddle, against a barrier of 106.03. That is a favourable placement. With $h=1.836/16=0.115$ and $\mu=750.9$, an image half a spacing away would be low by about
\[
\tfrac12(750.9)(0.0574)^2=1.2 .
\]
The climbing image reached the saddle to rounding error. Its tangent was $1.4^\circ$ from the unstable mode, well within the stable range.

\section{Choosing the settings}

\textbf{Tangent.} Choose upwind for general use, especially with many images or a steep path. The central tangent suits a band with small $P$, or a final refinement with a step below its limit. If a central band kinks, restart from a smooth band with a much shorter explicit step. If the kinks do not return, the step was their cause. With an inertial optimizer this check can fail, because the threshold $|F|/h>\gamma\sqrt C$ does not depend on the time step; change the tangent instead.

\textbf{Number of images.} More images reduce the upwind path error in proportion to $h$, but they also shorten the safe step. To obtain the barrier alone, a moderate band with a climbing image is the better use of force evaluations.

\textbf{Soft directions.} A molecule has many transverse directions. On a uniform straight stretch each transverse eigenmode obeys Eq.~\eqref{eq:linear} with its own $C$. For $P>1$ in the softest mode, a small $C$ tightens the central limit, while the stiffest mode restricts the upwind step. If $C=0$, as for an overall translation, Eq.~\eqref{eq:central} gives $|1+\lambda\Delta|>1$ for any step when $F\sin q\ne0$. Remove overall translations and rotations of free molecules. If $C<0$, the path runs along a ridge, the damping argument fails, and the band may leave for another valley.

\textbf{Climbing image.} Relax the ordinary band first, so that the highest image is near the saddle and its tangent is reasonable, and then switch climbing on. Afterwards check that the full gradient vanishes at this image and that the Hessian has one negative eigenvalue, apart from the zero modes of overall motion. One climbing image locates one saddle; a path with several barriers needs a climbing image for each.

\section*{What the check program prints}
The Python program itself is not reproduced here. It printed:
\begin{verbatim}
All values in dimensionless model units unless marked deg
deep minimum: x=-0.55822 y=1.44173 V=-146.69952
saddle: x=-0.82200 y=0.62431 V=-40.66484
intermediate minimum: x=-0.05001 y=0.46669 V=-80.76782
barrier from deep minimum: 106.03467
saddle curvatures: -750.86, 490.24
path length: 1.8363
fine band: 192 intervals, spacing 0.00956
largest path curvature on left flank: 5.692
transverse curvature on left flank: 288.2 to 4014.0
relative error, central linear law: 0.0008
relative error, upwind linear law: 0.0026
relative error, path curvature law: 0.0018
24 intervals: h=0.07651, central step limit=4.500e-04, upwind step bound=2.084e-04
48 intervals: h=0.03826, central step limit=7.386e-05, upwind step bound=1.600e-04
96 intervals: h=0.01913, central step limit=1.444e-05, upwind step bound=1.046e-04
96 intervals, largest path force: 173.92
at x=-0.9698 y=0.8230, transverse curvature 459.82
there |F|/h=9092.5, local central limit=1.110e-05
common step: 5.231e-05; small central step: 7.222e-06
twin bands: seed 1.0e-07, time 0.01046
disturbance gain, central, common step: 6.036e+05
disturbance gain, upwind, common step: 7.726e-03
disturbance gain, central, small step: 1.547e-01
longer runs: seed 1.0e-04, time 0.050
kink angle at start: 0.98 deg
kink angle, central, common step: largest 179.54 deg, final 7.79 deg
kink angle, upwind, common step: largest 0.64 deg, final 0.64 deg
kink angle, central, small step: largest 0.87 deg, final 0.42 deg
largest distance from path, upwind 48 intervals: 0.00995
largest distance from path, upwind 96 intervals: 0.00514
largest distance from path, central small step: 0.00027
climbing run: 16 intervals, step 1.5e-04, 6000 plain + 6000 climbing steps, spring 1000
highest ordinary image: index 9, V=-40.70865, error -0.04380
climbing image: V=-40.66484, distance from saddle 7.9e-16
angle of climbing tangent to unstable mode: 1.44 deg
climbing response trace: measured -1239.54, law -1239.54
largest real rate at 40 deg: -107.76, at 50 deg: 107.76
tests ok
\end{verbatim}
